\section{Enthalpy, entropy and capture barrier in the emission Arrhenius plot}

\subsection{Premises and conventions}

A semiconductor contains identical, independent deep centres. Each centre is either empty (index 0) or occupied by one additional electron (index 1), and further charge states are left out. The transition considered is
\begin{equation}
\text{occupied centre}\;\rightleftharpoons\;\text{empty centre}+\text{conduction electron}.
\label{eq:reaction}
\end{equation}
The pressure is constant, the electric field at the centre is zero, and $k$ denotes Boltzmann's constant. Four premises define the model.

\begin{enumerate}
\item The conduction band has one isotropic parabolic minimum with a mass $m^*$ that does not depend on temperature. Its edge is $E_c(T)$.
\item The conduction electrons are non-degenerate and have the lattice temperature $T$.
\item Within each charge state the internal degrees of freedom of the centre are in thermal equilibrium at $T$. This also holds while the occupation of the centre is out of equilibrium.
\item Capture is thermally activated,
\begin{equation}
\sigma(T)=\sigma_\infty\exp\left(-\frac{E_b}{kT}\right),
\label{eq:sigma}
\end{equation}
with a constant prefactor $\sigma_\infty$ and a constant capture barrier $E_b$.
\end{enumerate}

The cross section is defined through the capture coefficient $c_n$ and the mean thermal speed $\bar v$ of the conduction electrons,
\begin{equation}
c_n=\sigma\,\bar v .
\label{eq:cn}
\end{equation}
An empty centre therefore captures electrons at the rate $c_n n$, where $n$ is the electron density. An occupied centre emits its electron at the rate $e_n$.

\subsection{The level as a Gibbs energy}

Let $G_0(T)$ and $G_1(T)$ be the contributions of an empty and of an occupied centre to the Gibbs energy of the crystal. They include the vibrations, the spin and orbital degeneracies and the equivalent configurations of the centre at its site. When the centre exchanges electrons with a reservoir of chemical potential $\mu$, a charge state with $j$ additional electrons has a probability proportional to $\exp[-(G_j-j\mu)/kT]$. The densities $N_1$ of occupied and $N_0$ of empty centres then obey
\begin{equation}
\frac{N_1}{N_0}=\exp\left(\frac{\mu-E_t}{kT}\right),\qquad E_t\equiv G_1-G_0 .
\label{eq:occ}
\end{equation}
With this definition $E_t$ is the chemical potential at which half of the centres are occupied.

The edge $E_c$ is the Gibbs energy needed to add one electron to a single state at the bottom of the band. Moving an electron from the centre to such a state changes the Gibbs energy by
\begin{equation}
\Delta G=E_c+G_0-G_1=E_c-E_t .
\label{eq:dG}
\end{equation}
The corresponding entropy and enthalpy are
\begin{equation}
\Delta S=-\frac{d\Delta G}{dT},\qquad \Delta H=\Delta G+T\Delta S .
\label{eq:dSdH}
\end{equation}
Hence
\begin{equation}
E_c-E_t=\Delta H-T\Delta S .
\label{eq:GHS}
\end{equation}

The degeneracies are part of $\Delta S$ in this convention. To display them, let $g_0$ and $g_1$ be constant electronic degeneracies of the two charge states and write $G_j=G_j'-kT\ln g_j$. Equation~\eqref{eq:dG} then gives
\begin{equation}
\Delta S=\Delta S'+k\ln\frac{g_0}{g_1},
\label{eq:deg}
\end{equation}
where $\Delta S'$ is the entropy derived from $E_c+G_0'-G_1'$. No separate degeneracy factor may be added to the emission rate when $\Delta S$ is used, since it would be counted twice.

\subsection{Detailed balance}

In equilibrium, detailed balance requires that the capture and emission rates per volume of transition \eqref{eq:reaction} are equal:
\begin{equation}
c_n\,n\,N_0=e_n\,N_1 .
\label{eq:db}
\end{equation}
For non-degenerate electrons the density is
\begin{equation}
n=N_c\exp\left(-\frac{E_c-\mu}{kT}\right),
\label{eq:n}
\end{equation}
where $N_c$ is the effective density of states. Solving \eqref{eq:db} for $e_n$ and inserting \eqref{eq:occ} and \eqref{eq:n} gives
\begin{align}
e_n&=c_nN_c\exp\left(-\frac{E_c-\mu}{kT}\right)\exp\left(-\frac{\mu-E_t}{kT}\right)\nonumber\\
&=\sigma\,\bar v\,N_c\exp\left(-\frac{E_c-E_t}{kT}\right).
\label{eq:en}
\end{align}
The chemical potential has cancelled. By premises 2 and 3 the coefficients $c_n$ and $e_n$ depend on the thermal distributions within the band and within each charge state, and not on the ratio $N_1/N_0$. Equation~\eqref{eq:en} therefore also gives the emission rate of a centre whose occupation is relaxing towards equilibrium.

\subsection{The factor proportional to the square of the temperature}

Let $\varepsilon$ be the electron energy measured from $E_c$. Including both spin directions, the density of states per volume is
\begin{equation}
D(\varepsilon)=\frac{1}{2\pi^2}\left(\frac{2m^*}{\hbar^2}\right)^{3/2}\varepsilon^{1/2}.
\label{eq:dos}
\end{equation}
Summing the Boltzmann occupation over the band gives
\begin{equation}
N_c=\int_0^\infty D(\varepsilon)\,e^{-\varepsilon/kT}\,d\varepsilon
=2\left(\frac{m^*kT}{2\pi\hbar^2}\right)^{3/2},
\label{eq:Nc}
\end{equation}
because $\int_0^\infty\varepsilon^{1/2}e^{-\varepsilon/kT}d\varepsilon=\tfrac12\sqrt{\pi}\,(kT)^{3/2}$.

An electron of energy $\varepsilon$ has the speed $(2\varepsilon/m^*)^{1/2}$. The mean speed is the integral of this speed, weighted with $D(\varepsilon)e^{-\varepsilon/kT}$, divided by $N_c$. The product needed in \eqref{eq:en} is thus a single integral,
\begin{align}
\bar v\,N_c&=\int_0^\infty\left(\frac{2\varepsilon}{m^*}\right)^{1/2}D(\varepsilon)\,e^{-\varepsilon/kT}\,d\varepsilon\nonumber\\
&=\frac{2m^*}{\pi^2\hbar^3}\int_0^\infty\varepsilon\,e^{-\varepsilon/kT}\,d\varepsilon
=\frac{2m^*(kT)^2}{\pi^2\hbar^3}.
\label{eq:vN}
\end{align}
Division by \eqref{eq:Nc} returns the mean speed $\bar v=(8kT/\pi m^*)^{1/2}$. With
\begin{equation}
\gamma\equiv\frac{2m^*k^2}{\pi^2\hbar^3}
\label{eq:gamma}
\end{equation}
the product takes the form $\bar v N_c=\gamma T^2$, where $\gamma$ does not depend on temperature. The square of $T$ combines the power $3/2$ from the density of states and the power $1/2$ from the speed.

\subsection{The Arrhenius line}

Inserting \eqref{eq:sigma}, \eqref{eq:GHS} and \eqref{eq:vN} into \eqref{eq:en} gives
\begin{align}
e_n&=\gamma T^2\,\sigma_\infty\exp\left(-\frac{E_b}{kT}\right)\exp\left(-\frac{\Delta H-T\Delta S}{kT}\right)\nonumber\\
&=\gamma T^2\,\sigma_\infty\,e^{\Delta S/k}\exp\left(-\frac{\Delta H+E_b}{kT}\right).
\label{eq:main}
\end{align}
The part $T\Delta S$ of the Gibbs energy is divided by $kT$ and leaves a factor without an explicit temperature. Define the apparent activation energy and the apparent cross section by
\begin{equation}
E_a=\Delta H+E_b,\qquad \sigma_a=\sigma_\infty e^{\Delta S/k}.
\label{eq:app}
\end{equation}
Let $x=1/kT$, and let $u=1\ \mathrm{s^{-1}K^{-2}}$ be the unit that makes the argument of the logarithm a pure number. Then
\begin{equation}
y\equiv\ln\frac{e_n}{uT^2}=\ln\frac{\gamma\sigma_a}{u}-E_a\,x .
\label{eq:line}
\end{equation}
If $\Delta H$ and $\Delta S$ are constant over the temperatures considered, \eqref{eq:line} is a straight line in $x$. Its slope is $-(\Delta H+E_b)$. Its intercept at $x=0$ is the logarithm of $\gamma\sigma_a/u$, so that the exponential of the intercept is proportional to $\sigma_\infty e^{\Delta S/k}$.

The slope does not give the level depth $E_c-E_t$ at the temperature of the measurement. From \eqref{eq:GHS} and \eqref{eq:app} the difference is
\begin{equation}
E_a-(E_c-E_t)=E_b+T\Delta S .
\label{eq:diff}
\end{equation}
Nor does the intercept give the cross section for capture at that temperature. From \eqref{eq:sigma} and \eqref{eq:app},
\begin{equation}
\frac{\sigma_a}{\sigma(T)}=\exp\left(\frac{\Delta S}{k}+\frac{E_b}{kT}\right).
\label{eq:ratio}
\end{equation}

The division by $T^2$ is needed for the slope. Since $T=1/kx$, the term $2\ln T$ has the derivative $-2/x=-2kT$ with respect to $x$. A plot of $\ln e_n$ against $x$ thus has the local slope $-(E_a+2kT)$.

\subsection{Enthalpy and entropy that vary with temperature}

Let $\Delta G(T)$ now be any differentiable function. Equations \eqref{eq:sigma}, \eqref{eq:dG}, \eqref{eq:en} and \eqref{eq:vN} give
\begin{equation}
y=\ln\frac{\gamma\sigma_\infty}{u}-x\,(\Delta G+E_b).
\label{eq:ygen}
\end{equation}
From $T=1/kx$ follows $dT/dx=-kT^2$, and with \eqref{eq:dSdH}
\begin{equation}
\frac{d(x\Delta G)}{dx}=\Delta G+x\,\frac{d\Delta G}{dT}\,\frac{dT}{dx}
=\Delta G+\frac{1}{kT}\,(-\Delta S)(-kT^2)=\Delta H .
\label{eq:gh}
\end{equation}
The local slope is therefore
\begin{equation}
\frac{dy}{dx}=-\left[\Delta H(T)+E_b\right].
\label{eq:slope}
\end{equation}
The tangent at $x$ meets the axis $x=0$ at
\begin{equation}
y-x\frac{dy}{dx}=\ln\frac{\gamma\sigma_\infty}{u}+\frac{\Delta H-\Delta G}{kT}
=\ln\frac{\gamma\sigma_\infty e^{\Delta S(T)/k}}{u}.
\label{eq:tangent}
\end{equation}
The tangent thus yields $\Delta H+E_b$ and $\sigma_\infty e^{\Delta S/k}$, with the enthalpy and the entropy taken at the temperature of contact, and the shift of the level with temperature does not add a further term to the slope.

The two quantities vary together. Differentiating $\Delta H=\Delta G+T\Delta S$ and using \eqref{eq:dSdH} gives
\begin{equation}
\frac{d\Delta H}{dT}=T\,\frac{d\Delta S}{dT}.
\label{eq:cp}
\end{equation}
A constant $\Delta H$ therefore implies a constant $\Delta S$, and the reverse. In that case $E_c-E_t$ is linear in $T$.

For two temperatures $T_1<T_2$, with $x_1>x_2$, integration of \eqref{eq:slope} gives
\begin{equation}
\frac{y_2-y_1}{x_1-x_2}=E_b+\frac{1}{x_1-x_2}\int_{x_2}^{x_1}\Delta H\,dx .
\label{eq:secant}
\end{equation}
The line through two points of the plot contains the average of $\Delta H$ over the interval of $x$.

\subsection{Separating the four parameters}

Equation~\eqref{eq:main} contains $\Delta H$, $\Delta S$, $E_b$ and $\sigma_\infty$, but a straight line supplies two numbers. For arbitrary constants $\delta$ and $s$, the replacement
\begin{equation}
\Delta H\to\Delta H-\delta,\quad E_b\to E_b+\delta,\quad
\Delta S\to\Delta S-s,\quad \sigma_\infty\to\sigma_\infty e^{s/k}
\label{eq:gauge}
\end{equation}
leaves $E_a$, $\sigma_a$ and the emission rate at every temperature unchanged. Emission data of this form cannot separate the enthalpy from the barrier or the entropy from the prefactor.

The same replacement multiplies $\sigma(T)$ by $\exp(s/k-\delta/kT)$. This factor equals one at two different temperatures if and only if $s=\delta=0$. Values of $\sigma$ at two temperatures thus remove the ambiguity. With $\sigma_i=\sigma(T_i)$ and $e_i=e_n(T_i)$, equations \eqref{eq:sigma} and \eqref{eq:line} give
\begin{equation}
E_a=\frac{1}{x_1-x_2}\ln\frac{e_2/T_2^2}{e_1/T_1^2},\qquad
E_b=\frac{1}{x_1-x_2}\ln\frac{\sigma_2}{\sigma_1},
\label{eq:two}
\end{equation}
\begin{equation}
\sigma_a=\frac{e_1}{\gamma T_1^2}\,e^{E_ax_1},\qquad
\sigma_\infty=\sigma_1e^{E_bx_1}.
\label{eq:pre}
\end{equation}
The thermodynamic quantities follow from \eqref{eq:app}:
\begin{equation}
\Delta H=E_a-E_b,\qquad \Delta S=k\ln\frac{\sigma_a}{\sigma_\infty}.
\label{eq:sep}
\end{equation}

Emission and capture at one temperature suffice for the Gibbs energy. Solving \eqref{eq:en} with $\bar vN_c=\gamma T^2$ gives
\begin{equation}
E_c-E_t=kT\ln\frac{\gamma T^2\sigma(T)}{e_n(T)} .
\label{eq:direct}
\end{equation}
The barrier affects $\sigma$ and $e_n$ by the same factor and cancels in this ratio.

\subsection{Numerical illustration}

The illustration is a one-electron model posed for the DX centre of Si in Al$_{0.3}$Ga$_{0.7}$As. It takes over premises 1 to 4 and treats all centres as identical. The mass is an assumed parameter, $m^*/m_e=$ 0.1, with $m_e$ the free-electron mass. The emission rates and capture cross sections in the following table are made-up readings. The last column is calculated from \eqref{eq:direct}.

\begin{center}
\begin{tabular}{cccc}
\hline
$T$ (K) & $e_n$ (s$^{-1}$) & $\sigma$ (cm$^2$) & $E_c-E_t$ (eV)\\
\hline
190 & 4.2 & 1.2 × 10⁻²¹ & 0.132\\
220 & 200 & 9.4 × 10⁻²¹ & 0.124\\
\hline
\end{tabular}
\end{center}

Equation~\eqref{eq:gamma} gives $\gamma=$ 3.00 × 10²⁰ cm$^{-2}$\,s$^{-1}$\,K$^{-2}$. The inverse thermal energies are $x_1=$ 61.1 eV$^{-1}$ and $x_2=$ 52.7 eV$^{-1}$. The parameters $\Delta H$ and $\Delta S$ are taken as constant between the two temperatures.

From the emission rates, \eqref{eq:two} and \eqref{eq:pre} yield
$E_a=$ 0.429 eV and $\sigma_a=$ 9.09 × 10⁻¹⁴ cm$^2$. From the capture cross sections they yield
$E_b=$ 0.247 eV and $\sigma_\infty=$ 4.31 × 10⁻¹⁵ cm$^2$. Equation~\eqref{eq:sep} then separates the thermodynamic part:
$\Delta H=$ 0.181 eV and $\Delta S=$ 3.05 $k$.

The entropy multiplies the prefactor by $e^{\Delta S/k}=$ 21.1. Because $\Delta S$ is positive, $E_c-E_t$ decreases on heating, as the last column of the table shows. At $T_1$ the term $T_1\Delta S$ is 0.0499 eV, and $\Delta H-T_1\Delta S$ reproduces the tabulated 0.132 eV. The activation energy read from the slope exceeds this level depth by $E_b+T_1\Delta S=$ 0.297 eV, in accordance with \eqref{eq:diff}.

The assumed mass does not enter $E_a$, $E_b$ or $\Delta H$. At fixed readings of $\sigma$, a mass larger by a factor $r$ makes $\gamma$ larger by $r$ and $\sigma_a$ smaller by $r$, which lowers $\Delta S$ by $k\ln r$. The separation of the slope into 0.181 eV of enthalpy and 0.247 eV of capture barrier is thus fixed by the readings, whereas the entropy also depends on the assumed mass.